BOUNCE RESONANCE AND THE STOCHASTICITY LIMIT OF FERMI ACCELERATION

Model and conventions

An electron of mass m crosses a field-free bulk of length L between two sheath edges, A and B. Its motion is one-dimensional, and v is its speed. Each sheath edge acts as a hard wall, far heavier than the electron, which reflects it elastically. The drive frequency is f, the period is τ = 1/f, and ω = 2πf.

A moving edge oscillates with amplitude a. Its velocity, counted positive towards the bulk, is

u = aω sin φ,

where φ is the local phase of that edge. The sheath expands for 0 < φ < π and retracts for π < φ < 2π.

Two premises hold throughout. First, a ≪ L, so every crossing is given the length L. Second, 2aω < v, so the electron still moves away from the edge after each reflection. Collisions with the gas enter through a mean free path λ that does not depend on v.

At each "Pause", cover the lines that follow and commit to an answer.


PROBLEM 1. One reflection

An electron of speed v meets an edge at local phase φ. Find its speed v′ afterwards. Then find the mean energy gain for impact phases spread uniformly over a period.

Solution

Ride with the edge. In that frame the electron approaches with speed v + u, and an elastic reflection from a very heavy wall returns it with the same speed. Going back to the laboratory frame adds u once more:

v′ = v + 2u = v + 2aω sin φ.

An expanding sheath speeds the electron up, and a retracting one slows it down.

Pause. The mean of sin φ over a period is zero. Is the mean energy gain zero too?

It is not, because energy is quadratic in speed:

v′² − v² = 4aωv sin φ + 4a²ω² sin² φ.

The first term averages to zero and the second to 2a²ω². Multiplying by m/2 gives

⟨ΔE⟩ = m a²ω² per reflection.

This gain rests on uniform phases. If an electron returns in a regular pattern of phases, the average must be taken over that pattern instead. The rest of the chain therefore follows the phase.


PROBLEM 2. Meeting both sheaths at the same stage of expansion

The two sheaths now move in antiphase: B does what A did half a period earlier. An electron leaves A at local phase φ with speed v. For which speeds does it meet B at the same local phase? What is the highest such energy, and what does the gas have to allow?

Solution

Let the local phase of A be ωt and that of B be ωt − π. The crossing takes a time L/v, so the phase on arrival at B is

φ_B = φ + ωL/v − π.

Pause. Which crossing time makes φ_B equal to φ: a whole period, or half of one?

The phases agree, up to full turns, when ωL/v − π = 2πn with n = 0, 1, 2, … Hence

L/v = (2n + 1) τ/2.

The crossing time is an odd multiple of half the period. An electron that left A during expansion then finds B expanding, whatever its starting phase within the expansion. The resonant speeds and energies are

v_n = 2fL/(2n + 1),
E_n = 2m f²L²/(2n + 1)².

The fundamental, n = 0, has the shortest crossing time and so the highest energy:

E_0 = 2m f²L².

An electron crosses without a collision with probability exp(−L/λ). If λ > L, this probability exceeds 1/e. That is the sense in which the resonance requires a mean free path longer than the bulk.


PROBLEM 3. How one kick changes the next phase

Hold B at rest, so that it reflects the electron without changing its speed. A alone moves. Write the rule that takes one impact on A to the next, and find how sensitively the next phase depends on the present one.

Solution

After the impact on A the electron travels to B and back, a distance 2L, at speed v′. During that time the phase of A advances by 2ωL/v′. The Fermi map in this fixed-distance form is

v′ = v + 2aω sin φ,
φ′ = φ + 2ωL/v′.

Pause. Is the next phase of a fast electron more sensitive to the kick than that of a slow one, or less?

Differentiate φ′ with respect to φ at fixed incoming speed v. The phase φ enters directly and also through v′:

∂φ′/∂φ = 1 − (2ωL/v′²)(2aω cos φ) = 1 − K cos φ,

K = 4ω²aL/v′².

A fast electron is less sensitive, for two reasons. Writing K as the product (2ωL/v′)(2aω/v′) separates them. The first factor is the phase advance of a round trip, which is smaller for a fast electron. The second is the largest kick as a fraction of the speed, which is smaller too. Together they give the inverse square of the speed.


PROBLEM 4. The speed at which folding stops

Send in a group of electrons with one common speed and all impact phases. When can two different impact phases lead to the same next phase through a fold of the map? Find the limiting speed.

Solution

Look at the sign of the slope 1 − K cos φ.

If K < 1, the slope is positive at every phase. Neighbouring electrons keep their order: their spacing is stretched or squeezed, but the sequence stays intact.

If K > 1 at φ = 0, the slope there is negative. Some neighbours swap order, the curve of φ′ against φ turns back on itself, and different impact phases share one next phase.

Pause. Take this folding as the criterion for phase randomisation in a single bounce. At which speed does it end?

Setting K = 1 gives

v_s = 2ω √(aL),
E_s = ½ m v_s² = 2m ω²aL.

At φ = 0 the kick vanishes, so v′ = v there. A group that arrives with v < v_s therefore folds. A group whose outgoing speeds all exceed v_s does not fold. The limit needs no gas collisions: it comes from the kick and the flight time.


PROBLEM 5. From one bounce to many

The folding test looks at a single bounce. Keep B at rest and ask two further questions. Which periodic orbits are linearly stable? And what prevents an electron from gaining speed without end?

Solution

Stability first. An orbit that repeats after each round trip needs no kick, so sin φ = 0, and a phase advance of whole turns, 2ωL/v = 2πk with k = 1, 2, 3, … Its speed is v_k = 2fL/k.

A small deviation (δφ, δv) is multiplied on each bounce by the matrix of first derivatives, with rows

(1 − K cos φ, −2ωL/v′²),
(2aω cos φ, 1).

Its determinant is 1 and its trace is 2 − K cos φ. With determinant 1, deviations stay bounded in the linear approximation if the trace lies strictly between −2 and 2.

Pause. Which of the two phases, φ = 0 or φ = π, can be stable?

At φ = π the trace is 2 + K, which is above 2, so that orbit is unstable. At φ = 0 the trace is 2 − K, so that orbit is linearly stable for 0 < K < 4. The mechanism is easy to follow: an electron that arrives slightly late meets an expanding sheath, gains speed, and returns earlier next time. Thus for 1 < K < 4 the map folds and yet holds a linearly stable orbit.

Now the long run. Near a speed v_k define

p = −(2ωL/v_k²)(v − v_k), θ = φ + π.

To first order in v − v_k, and up to full turns, the Fermi map becomes the standard map

p′ = p + K sin θ, θ′ = θ + p′,

with K taken at v_k. Neighbouring resonances are separated by v_k − v_(k+1) = v_k/(k + 1). For k ≫ 1, K therefore changes little from one resonance to the next, and the standard map describes the neighbourhood.

For the standard map, Greene's numerical threshold is K_c = 0.971635. Below it, an invariant curve that runs through all phases survives. Above it, none does. Such a curve separates slower from faster motion, and orbits do not cross it. Since K falls as v rises, acceleration from below ends near the speed where K = K_c:

v_b = 2ω √(aL/K_c) = 1.014 v_s.

The folding limit and the barrier lie close together. At v_s the resonance number is k = √(L/a)/(2π), so this barrier argument needs a ≪ L/(4π²).


PROBLEM 6. Let both sheaths move

Return to two sheaths in antiphase, each with amplitude a. Find the sensitivity per crossing, the new folding limit, and what becomes of an electron at the bounce resonance.

Solution

The electron now receives a kick after each single crossing. In local phases the map is

v′ = v + 2aω sin φ,
φ′ = φ + ωL/v′ − π.

Pause. The flight between kicks is half as long as before. What happens to K?

The derivative is 1 − K₂ cos φ, with

K₂ = 2ω²aL/v′²,

half the one-wall value at the same speed. Folding ends at K₂ = 1:

v_s2 = ω √(2aL) = v_s/√2, E_s2 = E_s/2.

The orbits with a fixed local phase satisfy sin φ = 0 and ωL/v = (2n + 1)π, which are the bounce-resonant speeds of Problem 2. The trace is now 2 − K₂ cos φ, so the orbit at φ = 0 is linearly stable for 0 < K₂ < 4.

What about an electron that crosses at a resonant speed but meets B at a phase with sin φ > 0? It gains speed, so its next crossing is too short for resonance. To first order in the kick, the local phase slips by −K₂ sin φ on that crossing. The resonance favours a pair of kicks of the same sign, and the gain itself then detunes the electron.

Insert the fundamental speed 2fL into both parameters:

K = 4π²a/L (one moving wall),
K₂ = 2π²a/L (two moving sheaths).

The frequency has cancelled. Whether the fundamental lies above or below the folding limit depends on a/L alone.


PROBLEM 7. Nitrogen at low pressure

A capacitively coupled discharge in N₂ runs at 0.5 Pa and 13.56 MHz with a bulk length of 2 cm. For the model, assume a gas temperature of 300 K, a speed-independent electron collision cross-section σ = 10⁻¹⁹ m², and a sheath-edge amplitude a = 0.8 mm. Find the fundamental resonant energy, test the mean free path, and place the resonance relative to both folding limits.

Solution

Step 1: the gas. With the ideal-gas density N = p/(k_B T_g), the mean free path is

λ = 1/(Nσ) = k_B T_g/(pσ) = 8.28 cm.

This exceeds L. In the model a fraction exp(−L/λ) = 0.786 of the electrons completes a crossing without a collision, and the mean free path spans 4.1 bulk lengths.

Step 2: the resonance. Half a period lasts 36.9 ns. The speed that covers L in this time is

v_0 = 2fL = 5.42 × 10⁵ m/s,

and the fundamental resonant energy is

E_0 = 2m f²L² = 0.836 eV.

The next resonance, n = 1, lies at one ninth of this, 0.0929 eV.

Step 3: the premises of the map. The ratio a/L is 0.040. The largest kick is 2aω = 1.36 × 10⁵ m/s, below the speeds of both resonances.

Pause. The amplitude is a small fraction of the bulk length. Does it follow that K is small at the fundamental?

Step 4: the folding limits. It does not follow, because a/L is multiplied by 4π² or 2π².

One moving wall:
K at the fundamental = 1.58
v_s = 6.82 × 10⁵ m/s
E_s = 1.32 eV

Two sheaths in antiphase:
K₂ at the fundamental = 0.790
v_s2 = 4.82 × 10⁵ m/s
E_s2 = 0.660 eV

With one moving wall, the fundamental lies below the limit, so the map folds there. Since K is still below 4, the orbit at φ = 0 remains linearly stable.

With two moving sheaths, the fundamental lies above the limit. A single crossing near E_0 keeps neighbouring phases in order, and the resonant orbit at φ = 0 is linearly stable. At the n = 1 resonance K₂ is nine times larger, 7.11. This is above 4, so the resonant orbits at φ = 0 and φ = π are both unstable there.

Step 5: what the limit means here. For one moving wall, the resonance number at v_s is √(L/a)/(2π) = 0.796, which is below 1. The condition k ≫ 1 of Problem 5 is not met. The energies in Step 4 are therefore limits of single-bounce folding, and the invariant-curve argument does not turn them into a barrier for this discharge.

Pause. Which amplitude would put the fundamental right at the folding limit?

Set K or K₂ equal to 1:

a = L/(4π²) = 0.507 mm for one moving wall,
a = L/(2π²) = 1.01 mm for two sheaths in antiphase.

The assumed amplitude lies between these values, which is why the two models place the same resonance on opposite sides of the limit. The resonant energy follows from f and L alone. The stochasticity limit also needs the sheath amplitude and the number of moving edges.